# Waveguide loss and facet reflectivity from fringes at two lengths: test program

```python
# Result under test: Fabry-Perot fringes of two waveguides of different length
# give the power loss alpha and the facet power reflectivity R through
#     rho = R exp(-alpha L),  alpha = ln(rho1/rho2)/(L2-L1),  R = rho1 exp(alpha L1)
# rho: round-trip field-amplitude factor; L: guide length (cm); alpha in 1/cm.
# u = Tmax/Tmin is the fringe contrast, FSR the fringe spacing, n_g the group index.
# The independent side is a lossy slab solved by Maxwell boundary matching.
import numpy as np
from scipy.constants import c as c_si

C_CM = 100 * c_si                 # speed of light, cm/s
DB = 10 / np.log(10)              # dB per unit of alpha*L
LAM = 1.55e-4                     # vacuum wavelength, cm
N_G = 3.7                         # group index, rough value for a silicon rib


def recover(rho_short, rho_long, len_short, len_long):
    alpha = np.log(rho_short / rho_long) / (len_long - len_short)
    return alpha, rho_short * np.exp(alpha * len_short)


def rho_from_contrast(u):
    return (np.sqrt(u) - 1) / (np.sqrt(u) + 1)


def airy(phase, rho):
    """Fringe shape without its constant prefactor."""
    return 1 / (1 + rho**2 - 2 * rho * np.cos(phase))


def slab_index(lam, n0):
    """Linear dispersion with index n0 and group index N_G at LAM."""
    return n0 + (n0 - N_G) * (lam - LAM) / LAM


def slab_transmission(lam, n0, alpha, length, n_out=1.0):
    """Characteristic-matrix solution; light enters from vacuum."""
    n = slab_index(lam, n0) + 1j * alpha * lam / (4 * np.pi)
    delta = 2 * np.pi * n * length / lam
    e_left = np.cos(delta) - 1j * np.sin(delta) * n_out / n
    h_left = -1j * n * np.sin(delta) + n_out * np.cos(delta)
    return n_out * np.abs(2 / (e_left + h_left))**2


def measure_slab(n0, alpha, length, n_out=1.0):
    """Read rho and fringe spacing from a numerically scanned spectrum."""
    window = 2.5 * LAM**2 / (2 * N_G * length)
    lam = LAM + np.linspace(0, window, 5001)
    t = slab_transmission(lam, n0, alpha, length, n_out)
    peaks = np.where((t[1:-1] > t[:-2]) & (t[1:-1] > t[2:]))[0] + 1
    return rho_from_contrast(t.max() / t.min()), lam[peaks[1]] - lam[peaks[0]]


def facet(n_in, n_out=1.0):
    return ((n_in - n_out) / (n_in + n_out))**2


# ---- the exercise
L1, L2 = 1.0, 3.0
RHO1, RHO2 = 0.24, 0.18
alpha, R = recover(RHO1, RHO2, L1, L2)
loss = DB * alpha
assert abs(loss - 0.62) < 0.005 and abs(R - 0.28) < 0.005

# ---- slab built with the recovered loss and R must show the given data
n_slab = (1 + np.sqrt(R)) / (1 - np.sqrt(R))
spacing = {}
for length, rho in ((L1, RHO1), (L2, RHO2)):
    seen, spacing[length] = measure_slab(n_slab, alpha, length)
    assert abs(seen - rho) < 2e-5
    assert abs(spacing[length] / (LAM**2 / (2 * N_G * length)) - 1) < 2e-3
    lam = LAM + np.linspace(0, spacing[length], 301)
    phase = 4 * np.pi * slab_index(lam, n_slab) * length / lam
    formula = (1 - R)**2 * np.exp(-alpha * length) * airy(phase, rho)
    direct = slab_transmission(lam, n_slab, alpha, length)
    assert np.max(np.abs(formula / direct - 1)) < 1e-4

# ---- third length between the two: geometric mean
L3 = (L1 + L2) / 2
rho3 = measure_slab(n_slab, alpha, L3)[0]
assert abs(rho3 - np.sqrt(RHO1 * RHO2)) < 2e-5

# ---- separate case: other loss, index and lengths, recovered from spectra
a_true, n_true = 1.3 / DB, 3.5
a_got, r_got = recover(measure_slab(n_true, a_true, 0.7)[0],
                       measure_slab(n_true, a_true, 2.2)[0], 0.7, 2.2)
assert abs(a_got / a_true - 1) < 1e-3 and abs(r_got / facet(n_true) - 1) < 1e-3

# ---- unequal facets: geometric mean of R, and the shift of alpha it causes
r_mean = np.sqrt(facet(n_slab) * facet(n_slab, 1.3))
rho_uneq = measure_slab(n_slab, alpha, L2, 1.3)[0]
assert abs(rho_uneq - r_mean * np.exp(-alpha * L2)) < 2e-5
shift = recover(measure_slab(n_slab, alpha, L1)[0], rho_uneq, L1, L2)[0] - alpha
assert abs(shift / (-np.log(r_mean / R) / (L2 - L1)) - 1) < 2e-3

# ---- Lorentzian laser line: average the fringes directly over the line
def blurred_rho(rho, length, width_hz):
    count = 400000
    theta = np.pi * ((np.arange(count) + 0.5) / count - 0.5)
    detuning = 0.5 * width_hz * np.tan(theta)
    dphi = 2 * np.pi * detuning * 2 * N_G * length / C_CM
    return rho_from_contrast(airy(dphi, rho).mean()
                             / airy(np.pi + dphi, rho).mean())


def false_alpha(width_hz):
    return 2 * np.pi * width_hz * N_G / C_CM


test_width = 5e7
a_blur, r_blur = recover(blurred_rho(RHO1, L1, test_width),
                         blurred_rho(RHO2, L2, test_width), L1, L2)
assert abs((a_blur - alpha) / false_alpha(test_width) - 1) < 0.02
assert abs(r_blur / R - 1) < 2e-3

# ---- rounding of the data: corners of the box against random sampling
half = 0.005
a_hi, r_hi = recover(RHO1 + half, RHO2 - half, L1, L2)
a_lo, r_lo = recover(RHO1 - half, RHO2 + half, L1, L2)
rng = np.random.default_rng(1)
s1, s2 = rng.uniform(-half, half, (2, 200000))
a_s, r_s = recover(RHO1 + s1, RHO2 + s2, L1, L2)
for sample, low, high in ((a_s, a_lo, a_hi), (r_s, r_lo, r_hi)):
    assert low <= sample.min() < low + 0.02 * (high - low)
    assert high - 0.02 * (high - low) < sample.max() <= high
sigma = half / np.sqrt(3)         # standard deviation of a uniform error
sigma_a = np.hypot(sigma / RHO1, sigma / RHO2) / (L2 - L1)
assert abs(a_s.std() / sigma_a - 1) < 0.02

# ---- sizes of neglected effects (rough typical parameters)
def loss_shift(rho_long_seen):
    return DB * (recover(RHO1, rho_long_seen, L1, L2)[0] - alpha)


mismatch = 0.05                   # long guide has R lower by this fraction
d_facet = loss_shift(RHO2 * (1 - mismatch))
width = 1e6                       # laser linewidth, Hz
d_line = DB * false_alpha(width)
step_pm = 0.1                     # wavelength step of the scan
off = np.pi * step_pm * 1e-10 / (LAM**2 / (2 * N_G * L2))
d_step = loss_shift(rho_from_contrast(airy(off, RHO2) / airy(np.pi + off, RHO2)))
eps = 0.01                        # power share of second polarization
top = (1 - eps) * airy(0, RHO2) + eps * airy(np.pi, RHO2)
bottom = (1 - eps) * airy(np.pi, RHO2) + eps * airy(0, RHO2)
d_pol = loss_shift(rho_from_contrast(top / bottom))
beta_tpa, power, area = 0.7e-9, 1e-3, 5e-8   # cm/W, W, cm^2
d_tpa = DB * beta_tpa * power / area
dn_dt = 1.8e-4                    # thermo-optic coefficient of silicon, 1/K
t_fringe = LAM / (2 * L2 * dn_dt)

# ---- misreading rho as a round-trip power factor R^2 exp(-2 alpha L)
a_wrong, r_wrong = recover(np.sqrt(RHO1), np.sqrt(RHO2), L1, L2)

print(f"lengths L1, L2: {L1:.1f}, {L2:.1f} cm")
print(f"given rho1, rho2: {RHO1:.2f}, {RHO2:.2f}")
for name, rho in (("short", RHO1), ("long", RHO2)):
    u = ((1 + rho) / (1 - rho))**2
    print(f"contrast Tmax/Tmin, {name} guide: {u:.3f}")
print(f"ratio rho1/rho2: {RHO1 / RHO2:.4f}")
print(f"ln(rho1/rho2): {np.log(RHO1 / RHO2):.4f}")
print(f"alpha: {alpha:.4f} 1/cm")
print(f"dB per unit of alpha*L: {DB:.4f} dB")
print(f"loss: {loss:.4f} dB/cm")
print(f"exp(alpha L1): {np.exp(alpha * L1):.4f}")
print(f"facet reflectivity R: {R:.4f}")
print(f"third guide, length: {L3:.1f} cm")
print(f"third guide, rho from slab spectrum: {rho3:.4f}")
print(f"misread as power factor, loss: {DB * a_wrong:.3f} dB/cm")
print(f"misread as power factor, R: {r_wrong:.3f}")
print(f"rounding half-width of each rho: {half:.3f}")
print(f"loss interval from rounding: {DB * a_lo:.2f} to {DB * a_hi:.2f} dB/cm")
print(f"R interval from rounding: {r_lo:.3f} to {r_hi:.3f}")
print(f"standard deviation of each rho, uniform rounding: {sigma:.5f}")
print(f"standard deviation of loss, formula: {DB * sigma_a:.3f} dB/cm")
print(f"standard deviation of loss, sampled: {DB * a_s.std():.3f} dB/cm")
print(f"wavelength: {LAM * 1e7:.0f} nm")
print(f"group index (rough): {N_G:.1f}")
print(f"slab index that gives R (test model): {n_slab:.3f}")
print(f"fringe spacing, short guide: {LAM**2 / (2 * N_G * L1) * 1e10:.1f} pm")
print(f"fringe spacing, long guide: {LAM**2 / (2 * N_G * L2) * 1e10:.1f} pm")
print(f"R of long guide lower by: {100 * mismatch:.0f} %")
print(f"  loss shift from facet mismatch: {d_facet:+.3f} dB/cm")
print(f"laser linewidth (Lorentzian line): {width / 1e6:.0f} MHz")
print(f"  loss shift from linewidth: {d_line:+.4f} dB/cm")
print(f"scan step: {step_pm:.1f} pm")
print(f"  loss shift, worst sampling of long guide: {d_step:+.5f} dB/cm")
print(f"second polarization in long guide only: {100 * eps:.0f} % of power")
print(f"  loss shift, fringes in antiphase: {d_pol:+.3f} dB/cm")
print(f"two-photon coefficient (rough): {beta_tpa * 1e9:.1f} cm/GW")
print(f"guided power: {power * 1e3:.0f} mW")
print(f"mode area (rough): {area * 1e8:.0f} um^2")
print(f"  two-photon loss: {d_tpa:.1e} dB/cm")
print(f"thermo-optic coefficient (rough): {dn_dt:.1e} 1/K")
print(f"  temperature change per fringe, long guide: {t_fringe:.2f} K")
print("PASS")
```

Running it gives:

```
lengths L1, L2: 1.0, 3.0 cm
given rho1, rho2: 0.24, 0.18
contrast Tmax/Tmin, short guide: 2.662
contrast Tmax/Tmin, long guide: 2.071
ratio rho1/rho2: 1.3333
ln(rho1/rho2): 0.2877
alpha: 0.1438 1/cm
dB per unit of alpha*L: 4.3429 dB
loss: 0.6247 dB/cm
exp(alpha L1): 1.1547
facet reflectivity R: 0.2771
third guide, length: 2.0 cm
third guide, rho from slab spectrum: 0.2078
misread as power factor, loss: 0.312 dB/cm
misread as power factor, R: 0.526
rounding half-width of each rho: 0.005
loss interval from rounding: 0.52 to 0.73 dB/cm
R interval from rounding: 0.265 to 0.290
standard deviation of each rho, uniform rounding: 0.00289
standard deviation of loss, formula: 0.044 dB/cm
standard deviation of loss, sampled: 0.044 dB/cm
wavelength: 1550 nm
group index (rough): 3.7
slab index that gives R (test model): 3.223
fringe spacing, short guide: 32.5 pm
fringe spacing, long guide: 10.8 pm
R of long guide lower by: 5 %
  loss shift from facet mismatch: +0.111 dB/cm
laser linewidth (Lorentzian line): 1 MHz
  loss shift from linewidth: +0.0034 dB/cm
scan step: 0.1 pm
  loss shift, worst sampling of long guide: +0.00098 dB/cm
second polarization in long guide only: 1 % of power
  loss shift, fringes in antiphase: +0.047 dB/cm
two-photon coefficient (rough): 0.7 cm/GW
guided power: 1 mW
mode area (rough): 5 um^2
  two-photon loss: 6.1e-05 dB/cm
thermo-optic coefficient (rough): 1.8e-04 1/K
  temperature change per fringe, long guide: 0.14 K
PASS
```
